\section*{Interferogram pure-shift NMR: chunking sidebands and the sensitivity of active-spin refocusing}

\section{A doublet cut into chunks}

Let an observed spin $I$, on resonance, be coupled to one spin $S$ with coupling $J$ in Hz. Its signal is $\cos(\pi Ju)$, where $u$ is the time measured from the moment at which the coupling is refocused, and is negative before it. Suppose that each scan supplies a piece of length $\tau$ centred on $u=0$, and that the pieces are joined end to end. For small $J\tau$ every piece is a shallow arc,
\begin{equation}
\cos(\pi Ju)\simeq 1-\tfrac12\pi^2J^2u^2,\qquad |u|<\tau/2 .
\end{equation}
Since the mean of $u^2$ is $\tau^2/12$, the central line has amplitude $1-(\pi J\tau)^2/24$. The arcs repeat with period $\tau$, so there are also lines at multiples of $1/\tau$. For the first, put $b=2\pi/\tau$ and integrate by parts twice. The first boundary term vanishes because $\sin(\pm\pi)=0$:
\begin{equation}
\frac1\tau\int_{-\tau/2}^{\tau/2}u^2\cos bu\,du
=-\frac{2}{b\tau}\int_{-\tau/2}^{\tau/2}u\sin bu\,du
=-\frac{2}{b\tau}\,\frac{\tau}{b}=-\frac{\tau^2}{2\pi^2}.
\end{equation}
Multiplication by $-\pi^2J^2/2$ gives a sideband $(J\tau)^2/4=(\pi J\tau)^2/(4\pi^2)$. The sideband measures the coupling evolution left inside a chunk.

\section{Assumptions and theorem}

The spins are $\tfrac12$ and weakly coupled. Hard pulses are ideal; relaxation, diffusion and radiofrequency inhomogeneity are neglected unless named. Offsets are in Hz, $\omega_1$ is in rad/s, and detection of $\mathrm{Tr}(\rho I^+)$ gives a factor $e^{+2\pi i\nu t}$. An active-spin refocusing (ASR) element converts $I^+$ into $I^-$ and leaves $S$ in its state $\alpha$ or $\beta$. Of the other pathways, only the one in which $S$ also flips is treated below. Transfer of coherence from $S$ to $I$ by the element, which can also give unwanted signal, is left out. The sequence is
\begin{equation}
90^\circ-\tfrac{t_1}{2}-180^\circ-\tfrac{\tau}{2}-\mathrm{ASR}-\tfrac{t_1}{2}-\text{acquire for }\tau,\qquad t_1=k\tau .
\label{seq}
\end{equation}

\paragraph{Theorem.}
(a) With the first half of chunk $k=0$ discarded, the joined signal is $e^{2\pi i\nu t}c(t)$, where $c(t)=\cos[\pi J(t-k\tau)]$ for $|t-k\tau|<\tau/2$. Its lines lie at $\nu+n/\tau$ and have amplitudes
\begin{equation}
c_n=(-1)^n\frac{x\sin x}{x^2-n^2\pi^2},\qquad x=\frac{\pi J\tau}{2}.
\label{cn}
\end{equation}

(b) If the element has a real waveform symmetric in time, the retained fraction $W$ of the signal is the position-averaged probability that $I$ flips and $S$ does not.

(c) Let a gradient spread the offsets uniformly over a width $\Delta$. A selective pulse with flip probability $P(\nu)$ then retains
\begin{equation}
W\simeq\frac{\delta_{\rm eff}}{\Delta},\qquad \delta_{\rm eff}=\int P(\nu)\,d\nu ,
\label{slice}
\end{equation}
if the profile lies inside the sample and coupled spins are not selected together. For two identical saltire pulses sweeping the width $\Delta$, with small flip angle $\beta$ per sweep component, the flip fraction of $I$ is $\eta\simeq\beta^2$. In the random-phase model of Lemma 4,
\begin{equation}
\eta=\sin^2\beta\left(1-\tfrac34\sin^2\beta\right).
\label{eta}
\end{equation}

\section{Lemma 1: the delays centre the chunks}

Let the three delays before acquisition be $d_1,d_2,d_3$, and let $m=\pm\frac12$ be the final state of $S$. Before the hard pulse $S$ was in state $-m$, since the ASR element does not change it. The sign of the phase of $I$ is reversed by each of the two inversions. Counted with the final sign, the accumulated cycles are
\begin{align}
&(\nu-Jm)d_1-(\nu+Jm)d_2+(\nu+Jm)d_3\nonumber\\
&\qquad=\nu(d_1-d_2+d_3)+Jm(d_3-d_1-d_2).
\end{align}
A chunk centred on $t=k\tau$ must start at shift time $k\tau-\tau/2$ and coupling time $-\tau/2$:
\begin{equation}
d_1-d_2+d_3=k\tau-\tfrac{\tau}{2},\qquad d_3-d_1-d_2=-\tfrac{\tau}{2}.
\end{equation}
Subtraction gives $d_1=k\tau/2$, and addition gives $d_3-d_2=(k-1)\tau/2$. The choice $d_2=\tau/2$, $d_3=k\tau/2$ is sequence (\ref{seq}). Averaging $e^{2\pi iJmu}$ over $m=\pm\frac12$ yields $\cos(\pi Ju)$, as stated in (a).

Only $d_3-d_2$ is fixed, so equal times may be added to both. An element of length $T_e$ that acts as an inversion at its midpoint adds $T_e/2$ to each and can be inserted without changing the written delays. Outside the element, the transverse time exceeds $t$ by the constant $\tau$. Inside it the magnetisation may lie partly along $z$, so the loss there is not simply $e^{-T_e/T_2}$, but it is the same for every chunk. Exponential $T_2$ decay is therefore continuous across the joins, apart from a common loss factor.

\section{Lemma 2: line amplitudes}

Put $a=\pi J$ and $b=2\pi n/\tau$. The odd part of the Fourier integral vanishes, and the product of cosines becomes a sum:
\begin{align}
c_n&=\frac1\tau\int_{-\tau/2}^{\tau/2}\cos au\,\cos bu\,du\nonumber\\
&=\frac1\tau\left[\frac{\sin(x+n\pi)}{a+b}+\frac{\sin(x-n\pi)}{a-b}\right]
=\frac{(-1)^n\sin x}{\tau}\,\frac{2a}{a^2-b^2}.
\end{align}
Inserting $a=2x/\tau$ and $b=2\pi n/\tau$ gives (\ref{cn}). For $x\ll1$,
\begin{equation}
c_0\simeq1-\frac{(\pi J\tau)^2}{24},\qquad
c_n\simeq(-1)^{n+1}\frac{(\pi J\tau)^2}{4\pi^2n^2}
=(-1)^{n+1}\frac{(J\tau)^2}{4n^2}.
\end{equation}
For several passive spins, $\prod_j\cos(\pi J_ju)=1-\frac12\pi^2u^2\sum_jJ_j^2+O(u^4)$, so $J^2$ is replaced by $\sum_jJ_j^2$ at this order.

\paragraph{Remark: long chunks.}
At $J\tau=1$, $x=\pi/2$. Then $c_0=2/\pi$ and $c_{\pm1}=2/(3\pi)$, so each first sideband is one third of the central line. As $J\tau\to2$, $x\to\pi$, $c_0\to0$ and $c_{\pm1}\to\frac12$. These two lines lie at $\nu\pm1/\tau=\nu\pm J/2$, which is the ordinary doublet: decoupling has disappeared.

\paragraph{Remark: chunks that are not centred.}
Without the delay $d_2$, the coupling is refocused at the start of each chunk. With $b=2\pi n/\tau$, two integrations by parts give
\begin{equation}
\frac1\tau\int_0^\tau u^2e^{-ibu}du=\frac{i\tau}{b}+\frac{2}{b^2}
=\tau^2\,\frac{1+i\pi n}{2\pi^2n^2}.
\end{equation}
Multiplication by $-\pi^2J^2/2$ gives $c_n\simeq-(J\tau)^2(1+i\pi n)/(4n^2)$. The order in $J\tau$ is unchanged, but the size grows by $\sqrt{1+\pi^2n^2}$ and falls only as $1/n$ at large $n$, because the joined signal now jumps at each join.

\section{Lemma 3: a symmetric element refocuses at its midpoint}

During the element, at a fixed position,
\begin{equation}
\frac{H(t)}{\hbar}=2\pi(\nu_II_z+\nu_SS_z+JI_zS_z)+\omega_1(t)(I_x+S_x).
\end{equation}
This matrix is real and symmetric in the product basis. Each short-time propagator $U_j$ is therefore equal to its transpose. For a symmetric waveform $U_j=U_{N+1-j}$, and
\begin{equation}
U^{\mathsf T}=(U_N\cdots U_1)^{\mathsf T}=U_1\cdots U_N=U_N\cdots U_1=U .
\end{equation}
Write $I^+=|\alpha\rangle\langle\beta|$ and let $S$ be in state $s$. The amplitude for $I^+\to I^-$ with $s$ unchanged is
\begin{equation}
U_{\beta s,\alpha s}\,U^*_{\alpha s,\beta s}=|U_{\beta s,\alpha s}|^2\ge0 .
\label{positive}
\end{equation}
It carries no phase from shift, gradient or coupling, just as if $I$ had been inverted at the midpoint. Contributions from all positions add with the same sign. Averaging (\ref{positive}) over position and $s$ proves (b), including coupling during the element. With that coupling active, the two states of $S$ may be retained in slightly different fractions; $W$ is their mean, and the cosine in (a) is then only approximate.

For a slice, let $P(\nu)$ be the single-spin flip probability. Where $I$ flips, $S$ is outside the profile, so the average is the integral of $P$ divided by $\Delta$, which is (\ref{slice}). A pulse shape stretched in time at constant flip angle has a profile that depends on the product of offset and pulse length, so $\delta_{\rm eff}$ is inversely proportional to that length.

\section{Lemma 4: the PSYCHE element}

Let each saltire have length $T$ and sweep rate $\kappa=\Delta/T$. With $s$ the time from its centre,
\begin{equation}
\omega_1=2\omega_c\cos(\pi\kappa s^2)=\omega_c\left(e^{i\pi\kappa s^2}+e^{-i\pi\kappa s^2}\right).
\end{equation}
The two terms sweep in opposite directions. Since $|\int e^{i\pi\kappa s^2}ds|=1/\sqrt\kappa$, one passage through resonance gives $\beta=\omega_c/\sqrt\kappa$ at small angle.

To first order in the pulse the flip amplitude is $-\frac i2F(\nu)$, up to a phase, where $F$ is the Fourier transform of $\omega_1(t)$. Parseval's theorem gives
\begin{equation}
\int P\,d\nu=\frac14\int|F|^2d\nu=\frac14\int\omega_1^2\,dt .
\end{equation}
For two saltires, use $4\cos^2\phi=2(1+\cos2\phi)$ and extend the Fresnel integral to infinite limits:
\begin{align}
\int\omega_1^2dt&\simeq2\cdot2\omega_c^2\left[T+\int_{-\infty}^{\infty}\cos(2\pi\kappa s^2)ds\right]
=4\omega_c^2T\left[1+\frac{1}{2\sqrt\kappa\,T}\right],\\
\eta&=\frac1\Delta\int P\,d\nu\simeq\frac{\omega_c^2T}{\Delta}\left[1+\frac1{2\sqrt{\Delta T}}\right]
=\beta^2\left[1+\frac1{2\sqrt{\Delta T}}\right].
\end{align}
The correction comes from positions where the two sweeps cross.

For larger $\beta$, treat the four passages as separate rotations $R$ by $\beta$, with precession angles $\theta_1$ within each saltire and $\theta_2$ between the saltires. The sweep phases are absorbed in these angles. For one saltire, $V=RZ(\theta_1)R$, and the flip amplitude is
\begin{equation}
-i\sin\tfrac\beta2\cos\tfrac\beta2\left(e^{-i\theta_1/2}+e^{i\theta_1/2}\right)=-i\sin\beta\cos\tfrac{\theta_1}{2}.
\end{equation}
Its flip probability is thus $B=\frac12\sin^2\beta\,(1+\cos\theta_1)$. For $VZ(\theta_2)V$, two paths of equal probability $B(1-B)$ interfere, and the average over $\theta_2$ is $2B(1-B)$. With $\theta_1$ uniform, $\langle B\rangle=\frac12\sin^2\beta$ and $\langle B^2\rangle=\frac14\sin^4\beta\,(1+\frac12)$. Hence
\begin{equation}
\eta=2\langle B\rangle-2\langle B^2\rangle=\sin^2\beta-\tfrac34\sin^4\beta ,
\end{equation}
which is (\ref{eta}) and completes the proof.

\section{Passive spins that flip}

If both spins flip in the element, as they do in the hard pulse, the product $I_zS_z$ is unchanged by either inversion and the coupling is not refocused. Neglect $J$ during the element for this unwanted pathway. Its fraction is $\langle P_IP_S\rangle$, and $W=\eta-\langle P_IP_S\rangle$.

At small angle the four passages lie at times $\pm a$ and $\pm(T-a)$ from the midpoint, so $F=2\beta(\cos X+\cos Y)$ and
\begin{equation}
P_I=\beta^2\left(1+\tfrac12\cos2X+\tfrac12\cos2Y+2\cos X\cos Y\right).
\end{equation}
For $S$, displaced by $\delta$, the phases are $X+\xi$ and $Y+\zeta$. The phase of a passage changes with offset at a rate $2\pi$ times its time from the midpoint. The two times add to $T$, so $\xi+\zeta=2\pi\delta T$. Averaging over $X$ and $Y$ gives
\begin{equation}
\frac{\langle P_IP_S\rangle}{\beta^4}=1+\tfrac18\cos2\xi+\tfrac18\cos2\zeta
+\tfrac12\cos(\xi+\zeta)+\tfrac12\cos(\xi-\zeta).
\end{equation}
The remaining average over $a$ removes the terms in $2\xi$, $2\zeta$ and $\xi-\zeta$ when $\delta T\gg1$, or when $2\delta T$ is a nonzero integer. At leading order, and for $\delta\ll\Delta$, so that $S$ is swept at nearly every position where $I$ is,
\begin{equation}
\langle P_IP_S\rangle\simeq\eta^2\left[1+\tfrac12\cos(2\pi\delta T)\right].
\label{corr}
\end{equation}
Averaged over shift differences this is $\eta^2$, and the ratio of recoupled to wanted signal is $\eta/(1-\eta)$. Equation (\ref{eta}) has its maximum $\eta=\frac13$ at $\sin^2\beta=\frac23$, where this ratio would be $\frac12$. Small angles give up signal to suppress recoupling.

\section{Worked example}

Take $J=7$ Hz, $\tau=20$ ms, 32 chunks, $\Delta=10$ kHz and coupled spins 100 Hz apart. These are model parameters. The sequence was simulated with an ideal ASR element, and the shaped elements were propagated separately; the values are in the numerical output.

\paragraph{Sidebands.}
Here $J\tau=0.14$, so the leading first sideband is $0.14^2/4=0.0049$. The simulation, which assumes weak coupling, gives 0.00488, or 0.49\% of the central line. At this level the assumption is not safe for $J/\delta=0.07$. With the full coupling $J\,\mathbf I\cdot\mathbf S$ and an ideal element, extra lines appear at the mean shift of the two spins plus multiples of $1/\tau$. For a separation of 100 Hz they overlap the sidebands and raise the first one on the side of $S$ to about 0.8\%; for 130 Hz they are separate lines of up to 0.7\%. Halving $\tau$ reduces it by a factor 3.99, as expected for a quadratic law with small higher-order terms. Chunks that are not centred raise the first sideband 3.27 times; the leading factor is $\sqrt{1+\pi^2}=3.30$. A first sideband of 0.1\% needs $\tau=2\sqrt{0.001}/J=9.0$ ms, hence about twice as many scans for the same record length.

\paragraph{Slice.}
A Gaussian $180^\circ$ pulse of 40 ms, truncated at 1\% of its peak, has $\delta_{\rm eff}=40.3$ Hz. It retains $40.3/10000=0.40\%$, and the two-spin simulation with $J$ active agrees. With $J$ neglected in the element, recoupled signal is 0.005\% of the wanted signal.

\paragraph{PSYCHE.}
The simulated fractions are integrals over all offsets divided by $\Delta$, so they include the weak response just outside the sweep. Two 15 ms saltires with $\beta=20^\circ$ flip 10.97\% of $I$, against 10.67\% from (\ref{eta}) and 12.2\% from $\beta^2$. The small-angle finite-sweep correction is $1/(2\sqrt{150})=4.1\%$ of $\beta^2$. The simulated excess over (\ref{eta}) is 2.8\% of the formula value at $20^\circ$ and 1.6\% at $30^\circ$; this decrease is not derived here. Adding 1 ms of precession after the element, which breaks its symmetry, leaves 0.4\% signal instead of 10.97\%.

For $\delta=100$ Hz, $\delta T=1.5$ and $\cos(2\pi\delta T)=-1$. Equation (\ref{corr}) predicts
\begin{equation}
W\simeq0.1097-\tfrac12(0.1097)^2=0.1037,
\end{equation}
against simulated values of 10.38\% without $J$ in the element and 10.37\% with it. Since $\eta$ is itself taken from the simulation, only the subtracted 0.6\% tests (\ref{corr}). Recoupling depends on the shift difference. With $J$ neglected in the element and averaged over differences from 500 to 1490 Hz in the central 8 kHz of the sweep, it is 13\% of the wanted signal at $20^\circ$, but 3.3\% at $10^\circ$ and 27\% at $30^\circ$.

\paragraph{Comparison.}
At this shift difference, and with $I$ at the centre of the sweep, only offsets within $\pm\Delta/2$ occur in the sample. These give $W=10.15\%$ without $J$ in the element, so PSYCHE retains $10.15/0.403\simeq25$ times as much signal as the slice. For equal signal-to-noise the slice needs a measuring time longer by the square of this ratio, $25.2^2\simeq635$. The two are not equally pure: recoupled signal is about 6\% of the wanted signal for PSYCHE here, against 0.005\% for the slice. A 20 ms Gaussian, with about 6\% recoupling, retains 0.76\%, and the signal ratio is then about 13. The shift difference is a favourable one for PSYCHE: where $\cos(2\pi\delta T)=+1$, equation (\ref{corr}) gives $W\simeq0.092$ over all offsets, or about 0.090 inside the sample, and the ratio to the 40 ms slice falls to about 22. The position of $I$ in the spectrum matters too. Because the gradient spread equals the sweep width, a spin at a shift $\nu_0$ from the centre is partly outside the sweep, and only about a fraction $1-|\nu_0|/\Delta$ of its PSYCHE signal remains. The slice keeps its full signal as long as it lies inside the sample. A slice matching PSYCHE would need $\delta_{\rm eff}\simeq1015$ Hz. That is ten times the separation of the coupled spins, so both would be flipped over most of the slice. Slice selection therefore becomes competitive when coupled spins are far apart in shift, or when $\Delta$ can be made small. If every signal is to be observed, $\Delta$ must still cover the spectrum.

\paragraph{Cost of the interferogram.}
Averaging $N$ ordinary scans reduces the noise by $\sqrt N$. Joining one chunk from each of $N$ scans does not, since every point is recorded once. Against an ordinary doublet, whose lines have height $\frac12$, the signal-to-noise ratio for equal numbers of scans, equal scan times and equal linewidths is
\begin{equation}
\frac{c_0W}{1/2}\,\frac1{\sqrt N}=\frac{2(0.992)(0.1015)}{\sqrt{32}}=0.036
\end{equation}
for PSYCHE, and 0.0014 for the slice. Relaxation during the extra time $\tau+T_e$ lowers both.

\paragraph{Where the result fails.}
If $J$ is not small compared with the shift difference, $S$ no longer has a fixed state $\alpha$ or $\beta$ during free evolution, and Lemma 1 does not apply. Diffusion along the gradient during the element changes a spin's offset between the two halves, so the symmetry used in Lemma 3 is lost.

\section*{Numbers as computed}
\begin{verbatim}
Coupling J = 7.0 Hz; chunk tau = 20.0 ms; chunks = 32
Joined record length = 0.64 s; sideband spacing = 50.0 Hz
pi J tau = 0.4398 rad
Central line, simulated = 0.99196; formula = 0.99196
Sideband n=1: simulated +0.004884, exact formula +0.004885, leading size 0.004900
Sideband n=2: simulated -0.001216, exact formula -0.001217, leading size 0.001225
Sideband n=3: simulated +0.000540, exact formula +0.000540, leading size 0.000544
First sideband / central line = 0.492 %
First-sideband ratio, tau against tau/2 = 3.991
Uncentred chunks, sideband n=1: size 0.01595, 3.27 times centred
Uncentred chunks, sideband n=2: size 0.00768, 6.31 times centred
tau for a 0.1 % first sideband (leading order) = 9.04 ms
Couplings [7.0, 7.0, 12.0] Hz, tau = 10 ms: first sideband 0.00600, sum rule 0.00605
Gradient spread = sweep width = 10.0 kHz
Shift difference of coupled spins = 100 Hz
Saltire length = 15 ms (two used)
RF amplitude per sweep component at 20 deg = 45.36 Hz
Finite-sweep correction 1/(2 sqrt(spread*T)) = 4.08 %
Energy rule at 3 deg = 0.2853 %
PSYCHE beta=3 deg: flip fraction simulated 0.284 %, formula 0.273 %, beta^2 0.274 %
PSYCHE beta=10 deg: flip fraction simulated 3.057 %, formula 2.947 %, beta^2 3.046 %
PSYCHE beta=20 deg: flip fraction simulated 10.969 %, formula 10.671 %, beta^2 12.185 %
PSYCHE beta=30 deg: flip fraction simulated 20.630 %, formula 20.312 %, beta^2 27.416 %
PSYCHE beta=10 deg: recoupled/wanted (no J in element) = 3.26 %
PSYCHE beta=20 deg: recoupled/wanted (no J in element) = 12.75 %
PSYCHE beta=30 deg: recoupled/wanted (no J in element) = 26.91 %
Signal left after 1 ms asymmetry, 20 deg = 0.434 %
PSYCHE wanted signal, two spins with J, 20 deg = 10.370 %
Same without J in the element = 10.381 %
Gaussian 180 deg pulse length = 40 ms
Gaussian effective slice width = 40.29 Hz
Effective width times pulse length = 1.612 (no unit)
Slice wanted signal, two spins with J = 0.4026 %
Slice recoupled/wanted (no J in element) = 0.0046 %
PSYCHE / slice signal ratio = 25.75
Equal-S/N time ratio, slice / PSYCHE = 663
Slice width that would match PSYCHE = 1037 Hz
Noise ratio joined/averaged = 5.603; sqrt(N) = 5.657
Equal-time S/N against ordinary doublet: PSYCHE 3.637 %, slice 0.1412 %
\end{verbatim}
